Why equal hydrogen and steam fix the oxygen pressure at 1000 K

**Question**

I am working on an exercise about oxygen vacancies in hafnium oxide for resistive memory. The film is annealed at 1000 K in a gas with equal partial pressures of hydrogen and steam. I am supposed to use the standard formation free energy of water to show that the oxygen pressure is near 1e-20 bar, whatever the total pressure.

I can write down the reaction

H₂ + ½O₂ → H₂O

and I have a rough value of −190 kJ/mol for its standard free energy at 1000 K. Three things stop me from believing the claim.

First, the standard free energy refers to gases at 1 bar. Why may I use it at 0.001 bar or at 100 bar? Second, the reaction turns one and a half molecules into one, so compression should favour steam. How can the oxygen pressure then stay the same? Third, I tried the same calculation for steam alone, and there the oxygen pressure did depend on the total pressure. What does the added hydrogen change?

I would also like to know what such a tiny pressure means for the vacancies. It looks like no oxygen at all.

**Answer**

The claim holds for an ideal-gas mixture at chemical equilibrium, provided that the steam and hydrogen pressures are equal at equilibrium. "Near 1e-20 bar" has to be read as an order of magnitude. Your three objections each have a definite answer, and they come out of the derivation.

**From the free energy to the oxygen pressure**

At constant temperature T, the chemical potential of a pure gas changes with pressure as dμ = V dp, where V is the molar volume. For an ideal gas V = RT/p. Integrating from the standard pressure p° = 1 bar to p gives RT ln(p/p°). In an ideal mixture each gas behaves as if it were alone at its own partial pressure, so for species i

μ_i = μ_i° + RT ln(p_i/p°).

This answers the first objection. The constant μ_i° belongs to 1 bar, and the logarithm carries the gas from 1 bar to its actual partial pressure. Nothing requires the furnace to be at 1 bar.

The standard formation free energy, per mole of steam, is

G_f = μ°(H₂O) − μ°(H₂) − ½μ°(O₂).

It is negative here: with every gas at 1 bar, forming steam lowers the free energy.

At fixed temperature and total pressure P, equilibrium is the minimum of the total Gibbs energy G. Let the reaction advance by a small amount dξ. The steam amount changes by +dξ, hydrogen by −dξ and oxygen by −½dξ. Therefore

dG = [μ(H₂O) − μ(H₂) − ½μ(O₂)] dξ.

At the minimum the bracket vanishes. Insert the three chemical potentials:

G_f + RT [ln(p_H₂O/p°) − ln(p_H₂/p°) − ½ ln(p_O₂/p°)] = 0.

The standard pressure cancels between the first two logarithms, but not in the third. Dividing by RT leaves

½ ln(p_O₂/p°) = ln(p_H₂O/p_H₂) + G_f/RT.

Multiply by 2 and exponentiate:

p_O₂ = p° (p_H₂O/p_H₂)² exp(2G_f/RT).

The square and the factor 2 in the exponent have the same origin: one steam molecule contains half an oxygen molecule.

For equal steam and hydrogen pressures the ratio is one, so

p_O₂ = p° exp(2G_f/RT).

The total pressure does not appear. The remaining p° is a reference, not an operating condition. If you chose another reference p′, the formation free energy would change by

(1 − 1 − ½) RT ln(p′/p°) = −½RT ln(p′/p°).

The exponential would then change by the factor p°/p′, and the prefactor by p′/p°. The product stays the same.

**Putting in the numbers**

At 1000 K, RT = 8.3145 kJ/mol. With your rough free energy,

2G_f/RT = 2 × (−190)/8.3145 = −45.70,

p_O₂ = 1 bar × exp(−45.70) = 1.4 × 10⁻²⁰ bar.

This is about 1.1 × 10⁻¹⁷ Torr.

The result can be checked without using the equilibrium condition. One writes G for a mixture made from equal amounts of hydrogen and steam, lets some steam split, and searches numerically for the composition with the lowest G. At total pressures of 10⁻⁶, 10⁻³, 1 and 100 bar, the minimum gives p_O₂ = 1.417 × 10⁻²⁰ bar each time. The extra digits show the agreement between the two calculations; they are not justified by the rough free energy.

**What compression does**

Your second objection is correct about mole fractions. Write p_i = x_i P, where x_i is the mole fraction. The equilibrium condition becomes

x_H₂O / (x_H₂ √x_O₂) = √(P/p°) exp(−G_f/RT).

Raising P does move the composition towards steam. But hydrogen and steam are both plentiful, while oxygen is present in a minute trace. Removing most of that trace hardly changes the other two amounts. With x_H₂O = x_H₂, the condition gives

x_O₂ = (p°/P) exp(2G_f/RT).

Doubling the total pressure halves the oxygen mole fraction. The partial pressure is the product x_O₂P, and it stays the same.

An inert gas changes nothing in this argument, because it leaves the ratio of steam to hydrogen alone. With nitrogen treated as inert, so that ammonia is neglected, a mixture of 3% hydrogen, 3% steam and 94% nitrogen at a total of 1 bar again gives 1.4 × 10⁻²⁰ bar at the minimum of G.

The ratio, by contrast, matters strongly. With ten times as much steam as hydrogen, the oxygen pressure rises by 10² to 1.4 × 10⁻¹⁸ bar. The steam-to-hydrogen ratio in the furnace is therefore a control knob for p_O₂, and the total pressure is not.

**Does an equal feed stay equal?**

The exercise speaks of equal pressures, but in practice one mixes equal amounts and lets them react. Start with one mole of each and let x moles of O₂ be released. This consumes 2x moles of steam and makes 2x moles of hydrogen. The amounts become

steam: 1 − 2x,

hydrogen: 1 + 2x,

oxygen: x,

total: 2 + x.

For small x, the oxygen pressure is p_O₂ ≈ xP/2, so x ≈ 2p_O₂/P. The squared ratio in the oxygen formula is

[(1 − 2x)/(1 + 2x)]² ≈ (1 − 4x)² ≈ 1 − 8x ≈ 1 − 16p_O₂/P.

The equal feed therefore lowers p_O₂ by the relative amount 16p_O₂/P, compared with keeping the two pressures equal. At 1 bar this is about 2 × 10⁻¹⁹, which is negligible. At a total pressure of 10⁻¹⁶ bar, the minimization gives a shift of −0.226%, in line with the estimate. That pressure only tests the algebra, because the model contains no species other than H₂, O₂ and H₂O. In a real gas so thin, a noticeable part of the hydrogen would split into atoms, which would shift p_O₂ far more, and upwards. At ordinary furnace pressures this splitting is negligible.

Even in the three-molecule model, the independence must be lost before P falls to 10⁻²⁰ bar, since a partial pressure cannot exceed the total. In the limit P → 0 of this model, the right side of the mole-fraction condition goes to zero, so the steam dissociates completely. One mole of steam then leaves ½ mole of O₂ and one extra mole of H₂. Out of 2½ moles of gas, one fifth is oxygen, and p_O₂ = P/5. This limit describes neither a furnace nor a real gas, whose molecules would split into atoms. But it shows which approximation carries the claim: dissociation must leave the amounts of steam and hydrogen almost unchanged.

**Why steam alone behaves differently**

In pure steam, all the hydrogen comes from dissociation. If the small amount of OH radicals is neglected, every O₂ molecule is accompanied by two H₂ molecules, so

p_H₂ = 2p_O₂.

As long as little steam dissociates, p_H₂O ≈ P. Put both into the general formula:

p_O₂ = p° [P/(2p_O₂)]² exp(2G_f/RT).

Multiply by p_O₂²:

p_O₂³ = ¼ P² p° exp(2G_f/RT).

Hence

p_O₂ = [¼ P² p° exp(2G_f/RT)]^(1/3).

At 1 bar this is the cube root of 1.417 × 10⁻²⁰/4, or 1.5 × 10⁻⁷ bar. At 100 bar it is larger by 100^(2/3) ≈ 21.5, which gives 3.3 × 10⁻⁶ bar. Minimizing G for pure steam gives the same two values.

So your calculation for steam alone was right to show a pressure dependence. There, compression changes the ratio of steam to hydrogen, because the hydrogen is itself a trace product. Adding a large, fixed amount of hydrogen removes that freedom. At 1 bar, going from pure steam to the equal mixture lowers the oxygen pressure by about thirteen powers of ten.

**Why this is called a buffer**

A buffer should also resist contamination. Suppose the feed contains a small amount of O₂, equal to a fraction y of the combined hydrogen and steam. For two moles of feed, the leak is 2y moles of O₂. Almost all of it reacts, consuming 4y moles of hydrogen and making 4y moles of steam. The squared ratio becomes

[(1 + 4y)/(1 − 4y)]² ≈ (1 + 8y)² ≈ 1 + 16y.

For a 1 ppm leak, y = 10⁻⁶, and p_O₂ rises by 16 × 10⁻⁶, or 0.0016%. The same leak into an inert gas at 1 bar would leave p_O₂ = 10⁻⁶ bar, some 7 × 10¹³ times the buffered value.

The protection has a finite capacity. The two moles of feed contain one mole of hydrogen, which half a mole of O₂ can consume. The buffer is therefore exhausted at y = ¼. The small-leak formula fails earlier: it requires 16y to be much smaller than 1. In a diluted gas, y must be counted relative to the hydrogen and steam, not to the nitrogen. With 3% of each, a leak of 1 ppm of the whole gas means y ≈ 1/0.06 ≈ 17 ppm, and the shift is about 0.03%.

**What the tiny pressure means for vacancies**

The ideal-gas law gives the number density of O₂ as p_O₂/(k_BT), where k_B is Boltzmann's constant. Since 1.417 × 10⁻²⁰ bar is 1.417 × 10⁻¹⁵ Pa, this is about 0.1 molecule per cm³. A given cubic centimetre therefore holds no O₂ molecule most of the time, while a litre holds about a hundred. The number is an average, and its main use is as a measure of chemical potential.

In the equal mixture at 1 bar, there are 0.5/(1.4 × 10⁻²⁰) ≈ 4 × 10¹⁹ steam molecules for each O₂ molecule. Unless steam and hydrogen are less reactive at the surface by a comparable factor, they carry the oxygen exchange. Hydrogen takes an oxygen atom from the oxide and leaves as steam; steam can do the reverse.

The chemical potential of an oxygen atom is half that of an O₂ molecule. Measured from ½O₂ at 1 bar and the same temperature, it is

Δμ_O = ½RT ln(p_O₂/p°) = ½RT × 2G_f/RT = G_f

per mole of atoms. Equivalently, it is the change in free energy when a hydrogen molecule takes up an oxygen atom from ½O₂ at 1 bar and becomes a steam molecule, with steam and hydrogen at equal pressures. The change is negative. Dividing by Avogadro's constant gives −1.97 eV per atom.

To make a vacancy, an oxygen atom must leave the oxide and enter this reservoir. Its free-energy cost is therefore 1.97 eV lower than in 1 bar of oxygen at 1000 K. The comparison holds the temperature, the oxide, the charge of the vacancy and the electron chemical potential fixed. It does not yet give a vacancy concentration. For that you need the formation free energy in the oxide and, for charged vacancies, the balance of electrons, holes and other charged defects.

**How far to trust the number**

If the gas ratio and the temperature are well known, the main uncertainty here is in the free energy. If G_f is wrong by ±5 kJ/mol, the oxygen pressure changes by the factor exp(10/8.3145) ≈ 3.3 either way. The range is then 4 × 10⁻²¹ to 5 × 10⁻²⁰ bar. This is why the rough free energy supports "near 1e-20 bar" and no finer statement. The corresponding uncertainty in the oxygen chemical potential is just 0.05 eV, because the logarithm compresses it.

Temperature matters as well. Over a small interval, write G_f = H_f − TS_f, with constant reaction enthalpy H_f and entropy S_f. Then

ln(p_O₂/p°) = 2H_f/RT − 2S_f/R.

Subtracting the values at two temperatures removes the entropy:

ln[p_O₂(T₂)/p_O₂(T₁)] = (2H_f/R)(1/T₂ − 1/T₁).

With the rough value H_f = −250 kJ/mol, a furnace at 1010 K instead of 1000 K gives a factor of 1.81. The composition ratio is held at one in this comparison. A furnace 10 K too hot thus raises the oxygen pressure by 81% of its nominal value, far more than the effect of a small leak.

Finally, real gases are not ideal. Their partial pressures must be replaced by fugacities φ_i p_i. With only the first correction to the ideal-gas law kept, the molar volume of a gas is V = RT/p + B, where B is its second virial coefficient. The correction to the chemical potential gives

ln φ = ∫₀ᴾ (V/RT − 1/p) dp = BP/RT.

I use this for steam and hydrogen at the total pressure, neglecting special interactions between unlike molecules. The oxygen fugacity then changes by the factor

(φ_H₂O/φ_H₂)² = exp[2(B_H₂O − B_H₂)P/RT].

Rough coefficients of −20 cm³/mol for steam and +20 cm³/mol for hydrogen give −0.10% at 1 bar and about −9% at 100 bar. Independence of total pressure is therefore an ideal-gas result. On this estimate, its failure at 100 bar is still smaller than the effect of the assumed furnace error.

**Beside a real memory film**

An anneal at 1000 K is a plausible high-temperature step for a hafnium-oxide film, but 3% steam is a deliberately humidified gas. Nominally dry forming gas has far less steam, and its actual steam-to-hydrogen ratio must be known before the formula can be used. If the steam-to-hydrogen ratio were 10⁻⁴, the square in the formula would lower the oxygen pressure by 10⁸, to about 10⁻²⁸ bar. The result also assumes that the film surface has time to equilibrate with the gas. A film sealed under a metal electrode can exchange oxygen with the metal instead, and then the furnace gas need not set its vacancy content. The present calculation cannot say how far that moves the number, because it contains no data for the electrode. It likewise does not describe switching under an applied voltage, which is not an equilibrium with the furnace gas.

The numerical output below lists the inputs and the values for the main cases discussed here.

Computed results

```
Temperature: 1000 K
Gas constant: 8.314463 J/(mol K)
RT: 8.3145 kJ/mol
Rough formation free energy of steam: -190 kJ/mol
Exponent 2 G_f/RT: -45.703 (no unit)
Equilibrium constant exp(-G_f/RT): 8.402e+09 (no unit)
Oxygen pressure from formula: 1.417e-20 bar
Same oxygen pressure: 1.062e-17 Torr
Minimized G, total 1e-06 bar: p_O2 = 1.417e-20 bar
Minimized G, total 1e-03 bar: p_O2 = 1.417e-20 bar
Minimized G, total 1e+00 bar: p_O2 = 1.417e-20 bar
Minimized G, total 1e+02 bar: p_O2 = 1.417e-20 bar
Steam:hydrogen 10:1, total 1 bar: p_O2 = 1.417e-18 bar
3% H2, 3% H2O, 94% N2, total 1 bar: p_O2 = 1.417e-20 bar
Equal feed at 1e-16 bar: p_O2 shift = -0.226 %
Pure steam at 1 bar: p_O2 = 1.524e-07 bar
Pure steam at 100 bar: p_O2 = 3.284e-06 bar
Oxygen leak: 1 ppm of hydrogen-steam feed
Leak-induced p_O2 shift: 0.00160 %
Oxygen-atom potential relative to 1 bar O2: -1.969 eV
Formal O2 number density: 0.103 per cm3
Free-energy allowance: +/- 5 kJ/mol
p_O2 at lower free energy: 4.25e-21 bar
p_O2 at higher free energy: 4.72e-20 bar
Rough reaction enthalpy: -250 kJ/mol
Reaction entropy from rough inputs: -60 J/(mol K)
Furnace error: +10 K
p_O2 factor from furnace error: 1.81 (no unit)
Rough virial coefficient, steam: -20 cm3/mol
Rough virial coefficient, hydrogen: 20 cm3/mol
Non-ideality estimate at 1 bar: -0.10 % in p_O2
Non-ideality estimate at 100 bar: -9.17 % in p_O2
```
